**Steady diffusion against minimum entropy production**

For an ideal dilute solute between held concentrations $c_0$ and $c_1$, the steady profile is linear in $c$, while the minimizer of the entropy production $P=kD\int c'^2/c\,dx$ is linear in $\sqrt c$. Here $k$ is Boltzmann's constant, $D$ the diffusivity and $a=\ln(c_1/c_0)$; the two productions have the ratio $(a/4)\coth(a/4)$. The program asserts this ratio against quadrature of the definition at four concentration ratios, and asserts the first variation of $P$ at the steady state against finite differences. It also minimizes $P$ numerically and asserts that the flux is uniform when the Onsager coefficient is constant or frozen, and that the square-root profile appears when the coefficient follows $c$. A discretized diffusion equation started from the minimizer is asserted to show $P$ rising and the relative free energy $F$ falling. For oxygen in a 1000 nm silica layer with a concentration ratio of 16, the output gives 120.6 pW K⁻¹ cm⁻² for the steady state and 104.4 for the minimum, a ratio of 1.155. Replacing the held silicon-side concentration by a first-order reaction alters the transient. The steady profile stays the same only because the rate constant is set to the matching value, 1.05×10⁻³ cm/s; any other constant would shift the silicon-side concentration and with it the steady profile.

## Program and output

```python
# Result under test: for an ideal dilute solute between two held concentrations,
# the steady profile (c linear) does not minimise the entropy production
#   P = k D * integral of c'^2 / c dx ;  the minimiser has sqrt(c) linear, and
#   P_steady / P_min = (a/4) coth(a/4),  a = ln(c_high/c_low).
# Scaled variables: x in L, c in c_low, time in L^2/D, P in k D c_low / L.
# k Boltzmann constant, D diffusivity, L layer thickness, mu = ln c (in kT).
import numpy as np
from scipy import constants
from scipy.integrate import quad, trapezoid
from scipy.linalg import expm
from scipy.optimize import least_squares

# Rough typical values: O2 in silica during dry oxidation of silicon
temperature = 1273.0          # K
diffusivity = 7e-9            # cm^2/s
thickness = 1e-4              # cm
c_low, c_high = 3e15, 4.8e16  # cm^-3
oxide_density = 2.2e22        # SiO2 units per cm^3
reaction_free_energy = 7.0    # eV per O2
reaction_heat = 9.0           # eV per O2
heat_conductivity = 0.02      # W/(cm K)

k_joule = constants.k
k_ev = constants.k / constants.e
ratio = c_high / c_low
drive = np.log(ratio)
root_step = np.sqrt(ratio) - 1
STEP = 1e-30


def linear_profile(r):
    return lambda x: 1 + (r - 1) * x


def root_profile(r):
    return lambda x: (1 + (np.sqrt(r) - 1) * x)**2


def slope(function, x):
    """Derivative by a complex step."""
    return function(x + 1j * STEP).imag / STEP


def production(profile):
    """Entropy production from flux times force, by quadrature."""
    def density(x):
        return slope(profile, x)**2 / profile(x)
    return quad(density, 0, 1, epsabs=1e-12, epsrel=1e-12, limit=200)[0]


# Closed forms against quadrature of the definition
table = []
for r in (1.1, 2.0, ratio, 100.0):
    a = np.log(r)
    p_lin, p_root = production(linear_profile(r)), production(root_profile(r))
    assert np.isclose(p_lin, (r - 1) * a, rtol=1e-9)
    assert np.isclose(p_root, 4 * (np.sqrt(r) - 1)**2, rtol=1e-9)
    assert np.isclose(p_lin / p_root, a / 4 / np.tanh(a / 4), rtol=1e-9)
    table.append((r, p_lin / p_root))
weak = 0.2
weak_ratio = (production(linear_profile(np.exp(weak)))
              / production(root_profile(np.exp(weak))))
assert np.isclose((weak_ratio - 1) / weak**2, 1 / 48, rtol=1e-3)

steady, minimal = linear_profile(ratio), root_profile(ratio)
p_steady, p_min = production(steady), production(minimal)
s = np.linspace(0, 1, 11)
assert np.allclose(steady(s) - minimal(s), root_step**2 * s * (1 - s))


# Excess over the minimum is an exact square, for an arbitrary trial profile
def trial(x):
    return steady(x) + 2 * np.sin(np.pi * x) - 0.5 * np.sin(2 * np.pi * x)


def root_trial(x):
    return np.sqrt(trial(x))


excess = quad(lambda x: 4 * (slope(root_trial, x) - root_step)**2, 0, 1)[0]
assert np.isclose(production(trial) - p_min, excess, rtol=1e-7)


# First variation at the steady state: only the mobility term survives
def dipped(depth):
    return lambda x: steady(x) - depth * np.sin(np.pi * x)


eps = 1e-3
numeric_variation = (production(dipped(eps)) - production(dipped(-eps))) / (2 * eps)
variation = -quad(lambda x: np.sin(np.pi * x)
                  * (slope(steady, x) / steady(x))**2, 0, 1)[0]
assert np.isclose(numeric_variation, variation, rtol=1e-4)
dip_density = 3e14  # cm^-3 at mid-layer
dip = dip_density / c_low
dip_change = production(dipped(dip)) - p_steady
assert dip_change < 0

# Direct minimisation over mu, with three kinds of Onsager coefficient
cells = 80
nodes = np.linspace(0, 1, cells + 1)
middles = (nodes[1:] + nodes[:-1]) / 2


def minimise(mobility, start):
    def full(inner):
        return np.concatenate(([0.0], inner, [drive]))

    def residual(inner):
        mu = full(inner)
        centre = (mu[1:] + mu[:-1]) / 2
        return np.sqrt(mobility(centre) * cells) * np.diff(mu)

    fit = least_squares(residual, start[1:-1], jac='3-point',
                        xtol=1e-12, ftol=1e-13, gtol=1e-11)
    mu = full(fit.x)
    flux = mobility((mu[1:] + mu[:-1]) / 2) * np.diff(mu) * cells
    return mu, flux.max() / flux.min()


mu_steady = np.log(steady(nodes))
mu_const, spread_const = minimise(lambda m: np.ones_like(m), mu_steady)
mu_frozen, spread_frozen = minimise(lambda m: steady(middles), drive * nodes)
mu_live, spread_live = minimise(np.exp, mu_steady)
assert abs(spread_const - 1) < 1e-5 and abs(spread_frozen - 1) < 1e-5
# tolerances below cover the second-order error of the 80-cell mesh
assert np.max(np.abs(mu_frozen - mu_steady)) < 5e-3
assert np.max(np.abs(np.exp(mu_live) / minimal(nodes) - 1)) < 3e-3
live_flux = np.gradient(np.exp(mu_live), nodes, edge_order=2)
assert np.allclose(live_flux, 2 * np.sqrt(minimal(nodes)) * root_step, rtol=0.01)

# Relaxation from the minimiser by the discretised diffusion equation
mesh = 400
h = 1 / mesh
grid = np.linspace(0, 1, mesh + 1)
time_unit = thickness**2 / diffusivity
dt_seconds = 0.0025
dt = dt_seconds / time_unit
steps = 1200


def generator(surface_rate=None):
    matrix = np.zeros((mesh + 1, mesh + 1))
    for i in range(1, mesh):
        matrix[i, i - 1:i + 2] = np.array([1, -2, 1]) / h**2
    if surface_rate is not None:   # half cell drained by the reaction
        matrix[0, 0] = -2 / h**2 - 2 * surface_rate / h
        matrix[0, 1] = 2 / h**2
    return matrix


def evolve(matrix):
    propagator = expm(matrix * dt)
    states = [minimal(grid)]
    for _ in range(steps):
        states.append(propagator @ states[-1])
    return np.array(states)


def mesh_production(c):
    return np.sum(np.diff(c, axis=-1) * np.diff(np.log(c), axis=-1), axis=-1) / h


held = generator()
history = evolve(held)
p_time = mesh_production(history)
c_s = steady(grid)
f_time = trapezoid(history * np.log(history / c_s) - history + c_s, grid, axis=-1)
assert np.allclose((held @ minimal(grid))[1:-1], 2 * root_step**2, rtol=1e-6)
assert np.all(np.diff(p_time) > -1e-8)      # rounding allowance
assert np.all(np.diff(f_time) < 1e-8)
assert np.isclose(p_time[0], p_min, rtol=1e-4)
assert np.isclose(p_time[-1], p_steady, rtol=1e-6)

# Balance of force and mobility parts in dP/dt, and the decay law of F
pick = round(0.1 / dt_seconds)
c_now = history[pick]
c_rate = held @ c_now
force_part = -2 * trapezoid(c_rate**2 / c_now, grid)
mobility_part = trapezoid(
    c_rate * np.gradient(np.log(c_now), grid, edge_order=2)**2, grid)
p_rate = (p_time[pick + 1] - p_time[pick - 1]) / (2 * dt)
assert abs(force_part + mobility_part - p_rate) < 0.01 * abs(p_rate)
w = c_now / c_s
f_law = -trapezoid(c_s * np.gradient(w, grid, edge_order=2)**2 / w, grid)
f_rate = (f_time[pick + 1] - f_time[pick - 1]) / (2 * dt)
assert np.isclose(f_law, f_rate, rtol=0.01)

# Neglected effect: silicon-side concentration set by a first-order reaction
surface_rate = ratio - 1
reactive = evolve(generator(surface_rate))
p_reactive = mesh_production(reactive)
assert np.allclose(reactive[-1], c_s, rtol=1e-5)

# Physical scales and printed example
p_unit = k_joule * diffusivity * c_low / thickness * 1e12   # pW/(K cm^2)
f_unit = k_ev * temperature * c_low * thickness / 1e9       # 1e9 eV/cm^2
flux_unit = diffusivity * c_low / thickness                 # cm^-2 s^-1
flux = (ratio - 1) * flux_unit
growth = flux / oxide_density                               # cm/s
heating = flux * reaction_heat * constants.e * thickness / heat_conductivity
delta_mu = k_ev * temperature * drive

print(f"temperature (rough input) = {temperature:.0f} K")
print(f"diffusivity (rough input) = {diffusivity:.1e} cm^2/s")
print(f"layer thickness = {thickness * 1e7:.0f} nm")
print(f"c silicon side, gas side = {c_low:.2e}, {c_high:.2e} cm^-3")
print(f"concentration ratio = {ratio:.3f}, a = ln ratio = {drive:.4f}")
print(f"chemical potential difference = {delta_mu:.4f} eV")
print(f"mid-layer c: steady = {steady(0.5) * c_low:.4e} cm^-3")
print(f"mid-layer c: minimiser = {minimal(0.5) * c_low:.4e} cm^-3")
print(f"steady flux magnitude = {flux:.4e} cm^-2 s^-1")
print(f"minimiser flux, silicon side = {2 * root_step * flux_unit:.4e} cm^-2 s^-1")
print(f"minimiser flux, gas side = "
      f"{2 * np.sqrt(ratio) * root_step * flux_unit:.4e} cm^-2 s^-1")
print(f"accumulation rate in minimiser = "
      f"{2 * root_step**2 * c_low / time_unit:.4e} cm^-3 s^-1")
print(f"P steady = {p_steady * p_unit:.3f} pW/(K cm^2)")
print(f"P minimum = {p_min * p_unit:.3f} pW/(K cm^2)")
print(f"P steady / P minimum = {p_steady / p_min:.5f}")
print(f"T*P steady = {p_steady * p_unit * temperature / 1e6:.5f} uW/cm^2")
print(f"T*P minimum = {p_min * p_unit * temperature / 1e6:.5f} uW/cm^2")
for r, value in table:
    print(f"P ratio at concentration ratio {r:.1f} = {value:.6f}")
print(f"(P ratio - 1)/a^2 at a = {weak} : {(weak_ratio - 1) / weak**2:.6f}"
      f" (1/48 = {1 / 48:.6f})")
print(f"sine dip of {dip_density:.1e} cm^-3 in steady c:")
print(f"  change of P, full = {dip_change * p_unit:.4f} pW/(K cm^2)")
print(f"  change of P, first order = {variation * dip * p_unit:.4f} pW/(K cm^2)")
print("largest/smallest cell flux after numerical minimisation (80 cells):")
print(f"  constant coefficient = {spread_const:.5f}")
print(f"  coefficient frozen at steady profile = {spread_frozen:.5f}")
print(f"  coefficient proportional to c = {spread_live:.3f}")
print(f"diffusion time L^2/D = {time_unit:.4f} s")
print("relaxation from minimiser: t (s), P (pW/(K cm^2)), F (1e9 eV/cm^2)")
for t in (0.0, 0.02, 0.05, 0.1, 0.2, 0.5, 1.0):
    i = round(t / dt_seconds)
    print(f"  {t:.2f}  {p_time[i] * p_unit:.3f}  {f_time[i] * f_unit:.5f}")
rate_unit = p_unit / time_unit
print("dP/dt at 0.1 s, in pW/(K cm^2 s):")
print(f"  force part = {force_part * rate_unit:.3f}")
print(f"  mobility part = {mobility_part * rate_unit:.3f}")
print(f"  total from time difference = {p_rate * rate_unit:.3f}")
print("neglected effects:")
print(f"  O2 per SiO2 unit, gas side = {c_high / oxide_density:.2e}")
print(f"  oxide growth rate = {growth * 1e7 * 3600:.3f} nm/h")
print(f"  interface speed / (D/L) = {growth * thickness / diffusivity:.2e}")
print(f"  temperature drop from reaction heat = {heating:.1e} K")
print(f"  reaction / diffusion dissipation = {reaction_free_energy / delta_mu:.1f}")
print(f"  matched reaction constant = "
      f"{surface_rate * diffusivity / thickness:.3e} cm/s")
print(f"  reactive end: lowest c there = {reactive[:, 0].min() * c_low:.3e} cm^-3")
print(f"  reactive end: P range = {p_reactive.min() * p_unit:.2f} to "
      f"{p_reactive.max() * p_unit:.2f} pW/(K cm^2)")
print("all good")
```

It prints:

```
temperature (rough input) = 1273 K
diffusivity (rough input) = 7.0e-09 cm^2/s
layer thickness = 1000 nm
c silicon side, gas side = 3.00e+15, 4.80e+16 cm^-3
concentration ratio = 16.000, a = ln ratio = 2.7726
chemical potential difference = 0.3041 eV
mid-layer c: steady = 2.5500e+16 cm^-3
mid-layer c: minimiser = 1.8750e+16 cm^-3
steady flux magnitude = 3.1500e+12 cm^-2 s^-1
minimiser flux, silicon side = 1.2600e+12 cm^-2 s^-1
minimiser flux, gas side = 5.0400e+12 cm^-2 s^-1
accumulation rate in minimiser = 3.7800e+16 cm^-3 s^-1
P steady = 120.581 pW/(K cm^2)
P minimum = 104.377 pW/(K cm^2)
P steady / P minimum = 1.15525
T*P steady = 0.15350 uW/cm^2
T*P minimum = 0.13287 uW/cm^2
P ratio at concentration ratio 1.1 = 1.000189
P ratio at concentration ratio 2.0 = 1.009989
P ratio at concentration ratio 16.0 = 1.155245
P ratio at concentration ratio 100.0 = 1.407135
(P ratio - 1)/a^2 at a = 0.2 : 0.020830 (1/48 = 0.020833)
sine dip of 3.0e+14 cm^-3 in steady c:
  change of P, full = -1.1874 pW/(K cm^2)
  change of P, first order = -1.2068 pW/(K cm^2)
largest/smallest cell flux after numerical minimisation (80 cells):
  constant coefficient = 1.00000
  coefficient frozen at steady profile = 1.00000
  coefficient proportional to c = 3.908
diffusion time L^2/D = 1.4286 s
relaxation from minimiser: t (s), P (pW/(K cm^2)), F (1e9 eV/cm^2)
  0.00  104.377  6.72659
  0.02  105.020  4.96386
  0.05  106.498  3.20829
  0.10  109.340  1.57179
  0.20  114.221  0.38496
  0.50  119.706  0.00597
  1.00  120.553  0.00001
dP/dt at 0.1 s, in pW/(K cm^2 s):
  force part = -41.854
  mobility part = 98.700
  total from time difference = 56.839
neglected effects:
  O2 per SiO2 unit, gas side = 2.18e-06
  oxide growth rate = 5.155 nm/h
  interface speed / (D/L) = 2.05e-06
  temperature drop from reaction heat = 2.3e-08 K
  reaction / diffusion dissipation = 23.0
  matched reaction constant = 1.050e-03 cm/s
  reactive end: lowest c there = 2.015e+15 cm^-3
  reactive end: P range = 104.38 to 121.63 pW/(K cm^2)
all good
```
